False interface traps from minority carriers in germanium and InGaAs capacitors

**The number to be explained**

A model capacitor on p-type germanium-like material, with no interface traps at all, shows a conductance peak at 1.5 kHz and 300 K. The conductance method reads that peak as a trap density of 2.5×10¹² cm⁻² eV⁻¹. The surface holds fewer than 10¹¹ electrons per cm². These notes take apart the reading rule, the electron layer, its supply and the real traps, and weigh them.

The inputs are rough germanium values: gap 0.66 eV, relative permittivity 16, band densities of states N_c = 1.04×10¹⁹ and N_v = 6×10¹⁸ cm⁻³, electron and hole mobilities 2000 and 1000 cm²/Vs. The doping N_A = 2×10¹⁶ cm⁻³ and lifetime τ = 0.2 µs are chosen. They give n_i = 2.26×10¹³ cm⁻³.

Admittances are per area, β = q/kT, and D is a trap density per eV. The surface potential ψ is measured from the neutral body. Surface densities are n_s and p_s, with n_s p_s = n_i² at dc equilibrium. Weak inversion means n_i < n_s < N_A.

**1. What the method assumes**

The measured admittance G_m + jωC_m contains the oxide capacitance C_ox in series. Removing it leaves

Y = jωC_ox(G_m + jωC_m)/[−G_m + jω(C_ox − C_m)],

whose real part, divided by ω, is

Gp/ω = ωC_ox²G_m/[G_m² + ω²(C_ox − C_m)²].

The method attributes this loss to traps exchanging holes, the majority carriers. Let a trap be filled with probability f and capture holes at rate c p_s. Equilibrium fixes the hole emission rate as e = c p_s f/(1−f), so

df/dt = −c p_s f + e(1−f).

A small δψ changes the hole density by δp_s = −βp_s δψ. Since c p_s + e = c p_s/(1−f), linearising gives

jω δf = −[c p_s/(1−f)] δf + cβp_s f δψ,

δf = βf(1−f) δψ/[1 + jωτ_p(1−f)], τ_p = 1/(c p_s).

Sum over energy with D uniform over a few kT. With g = 1−f, dg = βf(1−f)dE, and

Y_trap = jωqD ∫₀¹ dg/(1 + jωτ_p g) = (qD/τ_p) ln(1 + jωτ_p),

Gp/ω = qD ln(1 + ω²τ_p²)/(2ωτ_p).

The maximum is 0.402 qD at ωτ_p = 1.98. The reading rule is therefore

D = 2.485 (Gp/ω)max/q.

It is correct for the assumed traps, but it does not ask where a loss comes from.

**2. The electron layer as a capacitor**

Let φ be the electron quasi-Fermi potential, zero at equilibrium, while the holes stay in equilibrium with the body. Then n = n₀exp[β(ψ−φ)] with n₀ = n_i²/N_A. Multiplying Poisson's equation by dψ/dx and integrating from the body to the surface gives the surface field:

E_s² = (2q/εβ)[N_A(βψ − 1) + n_s],

where exp(−βψ) and n₀ have been dropped. The semiconductor charge has magnitude Q = εE_s. Because ∂n_s/∂φ = −βn_s,

C_I ≡ −∂Q/∂φ = −(ε/2E_s) ∂E_s²/∂φ = q n_s/E_s.

The electron charge itself is Q_I = q∫n dψ/E. Since n falls by a factor e within kT/q, the field may be taken as E_s to leading order in kT/qψ. Then Q_I = q n_s/(βE_s), so

C_I = βQ_I = qN_I/(kT/q), δQ_I = C_I(δψ − δφ).

This is why so few electrons matter. Dividing their number by kT/q = 0.0259 V turns 10¹⁰ cm⁻² into C_I/q = 3.9×10¹¹ cm⁻² eV⁻¹. The relation is approximate: in the three cases of section 3, integrating n directly gives an N_I 6 to 12 % larger than this formula.

In weak inversion the depletion capacitance is C_D = qN_A/E_s, hence

C_I = C_D n_s/N_A.

Weak inversion alone thus limits C_I to about C_D. Here C_D/q is 5.0×10¹¹ cm⁻² eV⁻¹ at n_s = N_A (5.2×10¹¹ if n_s is left out of E_s). False densities well above this value belong to the start of strong inversion.

**3. Loss without traps**

A positive δφ means missing electrons, and the body supplies them through a conductance G:

jωδQ_I = jωC_I(δψ − δφ) = G δφ.

Solving, δφ = jωC_I δψ/(G + jωC_I). Adding the depletion current gives

Y = jωC_D + jωC_I G/(G + jωC_I),

Gp/ω = C_I ωτ_I/(1 + ω²τ_I²), τ_I = C_I/G.

The peak is C_I/2 at ω = G/C_I. At much lower frequency the electrons follow without loss; at much higher frequency they do not follow. Inserting the peak in the reading rule gives

D_false = 2.485 C_I/(2q) = 1.24 C_I/q.

G has dropped out: it sets where the peak lies, not how high it is.

These formulas were compared with a grid solution of the linearised Poisson and carrier continuity equations, which assumes neither C_I nor G. The trap-free readings from the grid are:

- n_s = 0.2 N_A, ψ = 0.309 V: 1.3×10¹¹ cm⁻² eV⁻¹ at 27 kHz
- n_s = N_A, ψ = 0.351 V: 6.0×10¹¹ cm⁻² eV⁻¹ at 6.2 kHz
- n_s = 5 N_A, ψ = 0.392 V: 2.5×10¹² cm⁻² eV⁻¹ at 1.5 kHz

For the last, C_I = 0.338 µF/cm² predicts a peak of 0.169 µF/cm²; the grid gives 0.163. Over the three cases the formula heights are 4 to 7 % above the grid values. The last 42 mV of band bending raises the false density fourfold.

**4. Two supplies of electrons**

Diffusion comes first. At the edge of the neutral body δn = −βn₀δφ. For ωτ ≪ 1 the deficit obeys D_n d²δn/dx² = δn/τ and decays over L = √(D_nτ) in a body several L thick. The flux towards the surface is βD_n n₀δφ/L, so

G_diff = qβD_n n_i²/(N_A L).

The second supply is generation in the depletion layer. For midgap bulk centres with equal electron and hole lifetimes, the linearised generation rate is

n_i²βδφ/[τ(n + p + 2n_i)].

Write n = n_i exp(u) and p = n_i exp(−u). The denominator becomes 2n_iτ(1 + cosh u), and dx = du/(βE). The integrand is concentrated near u = 0, where the field is E_i. Using ∫du/(1 + cosh u) = tanh(u/2), whose total change is 2 when the surface is well inverted,

G_dep = [q n_i/(2τE_i)]·2 = q n_i/(τE_i).

For the germanium-like device G_diff = 2.54 and G_dep = 0.70 mS/cm²: diffusion carries nearly four fifths. At n_s = N_A,

f = G/(2πC_I) = 3.24×10⁻³/(2π × 8.04×10⁻⁸) = 6.4 kHz,

against 6.2 kHz on the grid.

The weights reverse in a device with rough In₀.₅₃Ga₀.₄₇As values: gap 0.74 eV, permittivity 13.9, N_c = 2.1×10¹⁷ and N_v = 7.7×10¹⁸ cm⁻³, mobilities 5000 and 200 cm²/Vs. With chosen doping 10¹⁷ cm⁻³ and lifetime 1 ns, G_diff is 0.013 and G_dep 1.46 mS/cm². At n_s = N_A the grid peak lies at 1.8 kHz and reads 9.7×10¹¹ cm⁻² eV⁻¹. This is a classical value; confinement, weighed in section 8, changes the band bending at which it is reached.

Two controls at n_s = N_A in the germanium-like device separate cause from size. The simulated body is 0.2 mm thick and lets no electrons through its back. Raising the lifetime to 1 s, with all else fixed, cuts the loss at the old peak frequency to 0.7 % of its value. In a much thicker body about a tenth would remain, because electrons can still diffuse in from the body during an ac period. Widening only the gap, to 1.12 eV, moves the peak to 0.18 Hz but still leaves a false density of 4.0×10¹¹ cm⁻² eV⁻¹. The height falls by a third because reaching the same n_s needs a larger ψ, hence a larger E_s. The narrow gap chiefly brings the peak into the usual window of 1 kHz to 1 MHz.

**5. Why the peak is placed near midgap**

For a hole trap the peak is at ω = 1.98 c p_s, while p_s = N_v exp[−(E_F − E_v)/kT]. Eliminating p_s gives the energy assigned to a frequency:

E − E_v = kT ln(1.98 c N_v/ω).

With c = 10⁻⁸ cm³/s the window covers 0.25 to 0.43 eV at 300 K, and midgap is 0.33 eV. The false peak at n_s = N_A is assigned 0.39 eV. The surface Fermi level is really at 0.50 eV, where a hole-only trap peak would lie at 80 Hz, below the window.

The bias dependence also imitates a trap. The false frequency varies as G/C_I ∝ E_s/n_s ∝ E_s p_s at fixed G, whereas a hole trap's varies as p_s. As inversion grows, E_s rises slowly, so the false peak moves slightly less. Between n_s = 0.2 N_A and 5 N_A the logarithmic slope against p_s is 0.91 instead of 1.

**6. Adding real traps**

Now put D = 2×10¹¹ cm⁻² eV⁻¹ at the interface, uniform in energy, with capture coefficient 10⁻⁸ cm³/s for both carriers. In depletion, at p_s = 10 n_i, the grid reading is 2.0×10¹¹: the method works where its assumption holds.

In inversion the traps exchange mainly with electrons. At n_s = N_A the rate c n_s is 2×10⁸ s⁻¹, far above ω near the peak, so trap occupancy follows φ. Its charge change is qD(δψ − δφ), because βf(1−f) integrates over energy to one. This adds to δQ_I, and

(Gp/ω)max = (C_I + qD)/2.

With qD = 0.032 µF/cm² the prediction is (0.080 + 0.032)/2 = 0.056 µF/cm²; the grid gives 0.054. The reading is 8.4×10¹¹, about four times the truth. Even the part due to real traps is inflated by 1.24, since a peak with one time constant is read by a rule for many.

The balance changes with bias. At n_s = 0.2 N_A, C_I/q is 1.1×10¹¹, less than D, and the reading is 3.8×10¹¹. At 5 N_A, C_I/q is 2.1×10¹², ten times D, and the reading is 2.8×10¹². The true density is then hardly visible in the peak.

**7. Telling the contributions apart**

At the false peak Gp = (G/C_I)(C_I/2) = G/2, independent of bias when G is. The grid gives 1.43, 1.49 and 1.52 mS/cm² at the three biases, while the peak height Gp/ω grows about twentyfold. For uniform hole-only traps the peak value of Gp is 0.402 qD × 1.98 c p_s, which would fall 25-fold over the same range. A nearly constant Gp thus points to a peak limited by the electron supply. It does not separate C_I from real traps that follow the electrons: with the traps of section 6, Gp at the peak still changes by only about 15 % over these biases.

Cooling moves the false peak out of the window. At 200 K, with n_s = N_A and the gap, mobilities and lifetime held fixed, the germanium-like peak moves to 1.2 Hz. The reading left at 1 kHz is 1.3×10⁹ cm⁻² eV⁻¹. The price follows from the energy formula: the prefactor kT shrinks, so the same window looks at traps closer to the valence band. A clean cold spectrum does not by itself measure midgap.

Near room temperature, with the bias readjusted so that n_s = N_A at each temperature, the peak frequency has activation energy 0.62 eV in the germanium-like device and 0.41 eV in the other. The first lies between half the gap and the gap because both supplies contribute. The second is near half the gap, 0.37 eV, plus about 0.04 eV from the T^(3/2) prefactor of n_i, as generation requires. These values reflect the supply only because n_s is held fixed. At fixed gate voltage n_s, and with it C_I, grows on heating, and for a 2 nm equivalent oxide the same devices give about 0.43 and 0.35 eV; at fixed ψ they give about 0.26 and 0.21 eV.

**8. The model beside real gate stacks**

Where midgap densities of 10¹¹ to 10¹² cm⁻² eV⁻¹ are to be measured on germanium or InGaAs stacks, the false values here are large enough to matter. The lifetimes are the least certain inputs and were chosen short. At n_s = N_A, a germanium lifetime of 5 µs would divide G_diff by 5 and G_dep by 25, placing the peak near 1.0 kHz, at the edge of the window, if the body is several L thick (about 0.85 kHz in the 0.2 mm body). An InGaAs lifetime of 10 ns would put its peak near 0.2 kHz. The heights would stay. Electrons supplied from outside the gate would raise G and the frequency.

Smaller corrections can be weighed at n_s = 5 N_A in germanium. For an oxide of 2 nm equivalent thickness, taking C_ox 5 % too low raises the reading by 1.5 %. The oxide field is 0.19 MV/cm in equivalent-oxide terms. The band bending of 0.39 eV is less than the gap, so the valence and conduction bands do not overlap in energy and band-to-band tunnelling cannot supply the electrons. Gate leakage was not modelled; its differential conductance must be small beside the measured 1.2 mS/cm². On a (100) surface confinement lifts the lowest electron level by about 1.7 kT and lowers N_I at a given ψ by about 40 %; the relation between peak height and N_I is less affected. In the InGaAs case confinement is a large correction. With an electron mass of 0.041 m_e the lowest level in the same potential lies about 4.6 kT up, and N_I at that ψ is only about a tenth of the classical value. Reaching the quoted false density therefore takes roughly 0.06 to 0.07 V more band bending than the classical model says. The classical degeneracy parameter n_s/(√8 N_c), 0.17, marks a smaller error. Surface-potential fluctuations, trap-assisted tunnelling and traps inside the oxide are also left out.

The numerical output below gives the individual values.

Computed values

```
continuum traps: peak/(qD) = 0.4024 at w*tau = 1.980
reading rule D = 2.485 (Gp/w)max/q; false D = 1.243 C_I/q
Ge-like: n_i = 2.259e+13 cm^-3, N_A = 2.0e+16 cm^-3, lifetime = 0.20 us
no traps, n_s/N_A = 0.2: psi = 0.309 V, N_I = 2.86e+09 cm^-2
  C_I = 0.0177 uF/cm2; peak: formula 0.0089, grid 0.0083 uF/cm2
  f: formula 29.01, grid 27.43 kHz; false D = 1.29e+11 /cm2/eV
no traps, n_s/N_A = 1.0: psi = 0.351 V, N_I = 1.30e+10 cm^-2
  C_I = 0.0804 uF/cm2; peak: formula 0.0402, grid 0.0384 uF/cm2
  f: formula 6.40, grid 6.17 kHz; false D = 5.95e+11 /cm2/eV
no traps, n_s/N_A = 5.0: psi = 0.392 V, N_I = 5.46e+10 cm^-2
  C_I = 0.3383 uF/cm2; peak: formula 0.1691, grid 0.1630 uF/cm2
  f: formula 1.52, grid 1.48 kHz; false D = 2.53e+12 /cm2/eV
Ge-like supply: G_diff = 2.542, G_dep = 0.695 mS/cm2
Gp at the three peaks = 1.431, 1.487, 1.517 mS/cm2
slope of ln f_peak against ln p_s = 0.907 (hole trap: 1)
at n_s = N_A: C_D = 0.0836 uF/cm2, C_D/q = 5.22e+11 /cm2/eV
energies above E_v: window 0.255 to 0.433, midgap 0.330 eV
  n_s = N_A: from frequency 0.386, true Fermi level 0.498 eV
  hole-only trap peak there = 80.4 Hz
lifetime raised to 1 s: loss at old peak falls to 6.89e-03 of its value
gap 1.12 eV: n_i = 3.09e+09 cm^-3, f: formula 0.180, grid 0.178 Hz, false D = 4.04e+11 /cm2/eV
Ge-like at 200 K: f = 1.206 Hz; reading left at 1 kHz = 1.27e+09 /cm2/eV
InGaAs-like: n_i = 7.74e+11, N_A = n_s = 1.0e+17 cm^-3, lifetime = 1.0 ns
  G_diff = 0.0133, G_dep = 1.456 mS/cm2
  f = 1.81 kHz, false D = 9.66e+11 /cm2/eV
activation energy of f, 290-300 K: Ge-like 0.618, InGaAs-like 0.413 eV
Ge-like with true D = 2.0e+11 /cm2/eV, largest loss in 1 kHz-1 MHz:
  p_s = 10 n_i: reading 2.01e+11 /cm2/eV at 707.95 kHz
  n_s = p_s: reading 2.20e+11 /cm2/eV at 94.41 kHz
  n_s = 0.2 N_A: reading 3.77e+11 /cm2/eV at 11.22 kHz
  n_s = N_A: reading 8.43e+11 /cm2/eV at 4.73 kHz
  n_s = 5 N_A: reading 2.77e+12 /cm2/eV at 1.33 kHz
  (C_I+qD)/2 at n_s = N_A: formula 0.0562, grid 0.0543 uF/cm2
2 nm EOT: C_ox = 1.727 uF/cm2; at n_s = 5 N_A measured G = 1.158 mS/cm2
  C_ox taken 5% low changes the reading by 1.5 %
series resistance = 6.24 mohm cm2; uncorrected false D at 1 MHz = 4.2e+09 /cm2/eV
degeneracy n_s/(sqrt(8) N_c): Ge-like 5 N_A 0.0034, InGaAs-like 0.168
confinement shift, Ge-like, mass 0.12 m_e, n_s = 5 N_A: 1.73 kT
oxide field there (EOT) = 0.194 MV/cm
band-to-band tunnelling exponent (mass 0.02 m_e): Ge-like 64, InGaAs-like 29
```
